# When a Cascade Recoil Re-enters Its Own Wake in a Periodic Cell: a numerical check

```python
"""Self-overlap of a recoil's wake in a periodic collision-cascade cell.

Result under test: a recoil of path R in a cubic cell of edge L cannot meet
its own wake (contact distance b) if R + b < L. Beyond that the mean relative
excess of damaged volume, for straight isotropic tracks, is
    pi w^2 J G(R/L) / (L R ln x),   J = pi^2/6 - (ln x)^2,
    G(xi) = sum over nonzero integer vectors n of (xi-|n|)_+ / (4 pi n^2).
w: Gaussian wake radius; x: peak wake energy density / damage threshold.
An old wake broadened by q = 1 + 4 D t / w^2 has, for 1 <= x <= e,
    J_q = q Li2(x^(1-1/q)/q) - (ln x)^2.
Lengths are in nm, energies in eV, times in ps.
"""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import trapezoid

rng = np.random.default_rng(12345)
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9   # nm
V_BOHR = sc.alpha * sc.c                               # m/s
KB = sc.k / sc.e                                       # eV/K
P, IN = (15, 30.974), (49, 114.818)                    # (Z, mass in u)

# ---------- example inputs (rough typical values for InP) ----------
lattice = 0.587          # nm, zincblende, 8 atoms per cube
density = 8 / lattice**3
E0, E_stop = 1.0e4, 100.0
L0, w0, threshold = 10.0, 1.5, 0.5
D_hot, D_bulk = 1.0, 40.0   # nm^2/ps, disordered hot and crystalline


# ---------- stopping and scattering ----------
def screening(z1, z2):
    return 0.8854 * BOHR / (z1**0.23 + z2**0.23)


def reduced_energy(E, ion, target):
    (z1, m1), (z2, m2) = ion, target
    return screening(z1, z2) * m2 * E / (z1 * z2 * COULOMB * (m1 + m2))


def nuclear_cross_section(E, ion, target):
    """Universal nuclear stopping cross-section, eV nm^2."""
    (z1, m1), (z2, m2) = ion, target
    eps = reduced_energy(E, ion, target)
    sn = np.log(1 + 1.1383 * eps) / (
        2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * np.sqrt(eps)))
    return (4 * np.pi * screening(z1, z2) * z1 * z2 * COULOMB
            * m1 / (m1 + m2) * sn)


def speed(E, ion):
    return np.sqrt(2 * E * sc.e / (ion[1] * sc.atomic_mass))   # m/s


def electronic_cross_section(E, ion, target):
    """Lindhard-Scharff electronic stopping cross-section, eV nm^2."""
    z1, z2 = ion[0], target[0]
    return (8 * np.pi * COULOMB * BOHR * z1**(1 / 6) * z1 * z2
            / (z1**(2 / 3) + z2**(2 / 3))**1.5 * speed(E, ion) / V_BOHR)


def stopping(E, ion):
    nuc = sum(density / 2 * nuclear_cross_section(E, ion, t) for t in (P, IN))
    ele = sum(density / 2 * electronic_cross_section(E, ion, t)
              for t in (P, IN))
    return nuc, ele


def slow_down(E_start, ion):
    """Path (nm), nuclear energy deposit (eV), flight time (ps)."""
    E = np.geomspace(E_stop, E_start, 2000)
    nuc, ele = stopping(E, ion)
    total = nuc + ele
    return (trapezoid(1 / total, E), trapezoid(nuc / total, E),
            trapezoid(1 / (total * speed(E, ion) * 1e-3), E))


def phi(r):
    return (0.1818 * np.exp(-3.2 * r) + 0.5099 * np.exp(-0.9423 * r)
            + 0.2802 * np.exp(-0.4028 * r) + 0.02817 * np.exp(-0.2016 * r))


def scattering_angles(eps, p):
    """Centre-of-mass angles for impact parameters p in screening lengths."""
    lo, hi = np.full_like(p, 1e-6), p + 30.0
    for _ in range(70):
        mid = (lo + hi) / 2
        allowed = 1 - phi(mid) / (eps * mid) - (p / mid)**2 > 0
        hi = np.where(allowed, mid, hi)
        lo = np.where(allowed, lo, mid)
    r0 = hi[:, None]
    node, weight = np.polynomial.legendre.leggauss(100)
    psi = (node + 1) * np.pi / 4
    u = np.cos(psi)
    root = 1 - phi(r0 / u) * u / (eps * r0) - (p[:, None] * u / r0)**2
    integral = (np.sin(psi) / np.sqrt(np.maximum(root, 1e-18))) @ weight
    return np.pi - 2 * p / hi * integral * np.pi / 4


dp = 0.05
p_grid = (np.arange(800) + 0.5) * dp
worst_stop = 0.0
inverse_transport = 0.0
hard_rate = 0.0
for target in (P, IN):
    for E in (1e3, 5e3, 1e4):
        theta = scattering_angles(reduced_energy(E, P, target), p_grid)
        a = screening(P[0], target[0])
        gamma = 4 * P[1] * target[1] / (P[1] + target[1])**2
        transfer = gamma * E * np.sin(theta / 2)**2
        ring = 2 * np.pi * p_grid * dp * a**2
        direct = np.sum(transfer * ring)
        fit = nuclear_cross_section(E, P, target)
        worst_stop = max(worst_stop, abs(fit / direct - 1))
        if E == 5e3:
            lab = np.arctan2(np.sin(theta), np.cos(theta) + P[1] / target[1])
            inverse_transport += density / 2 * np.sum((1 - np.cos(lab)) * ring)
            hard_rate += density / 2 * np.sum(ring[transfer > 1e3])
# The universal formula is a fit, good to several per cent.
assert worst_stop < 0.10, worst_stop
transport_length = 1 / inverse_transport


# ---------- lattice sum and overlap factors ----------
def lattice_sum(xi, extra=0.0):
    """G(xi); extra lengthens each overlap on shells already reached."""
    m = int(np.ceil(xi))
    k = np.arange(-m, m + 1)
    n2 = (k[:, None, None]**2 + k[None, :, None]**2 + k**2).ravel()
    n2 = n2[(n2 > 0) & (n2 < xi**2)].astype(float)
    return np.sum((xi - np.sqrt(n2) + extra) / (4 * np.pi * n2))


def J_factor(x, q=1.0):
    return float(q * mp.re(mp.polylog(2, x**(1 - 1 / q) / q))) - np.log(x)**2


def J_sampled(x, q, cells=2500):
    """Area of new damage minus double counting in the (y1, y2) plane."""
    y1_max, y2_max = 11.0, 40.0
    i = np.arange(cells)
    y1 = (i[:, None] + rng.random((cells, cells))) * y1_max / cells
    y2 = (i[None, :] + rng.random((cells, cells))) * y2_max / cells
    new, old = x * np.exp(-y1), x * np.exp(-y2)
    cooled = x / q * np.exp(-y2 / q)
    hit = ((new + cooled > 1) | (old > 1)).sum(dtype=float)
    hit -= (new > 1).sum(dtype=float) + (old > 1).sum(dtype=float)
    return hit * y1_max * y2_max / cells**2


for x_test, q_test in ((2.0, 1.0), (2.0, 3.0), (6.0, 1.0)):
    closed = J_factor(x_test, q_test)
    assert abs(J_sampled(x_test, q_test) - closed) < 0.015
assert abs(J_factor(2.0) - (np.pi**2 / 6 - np.log(2)**2)) < 1e-10
assert abs(J_factor(2.0, 1e4) - (2 - np.log(2)**2)) < 1e-2
x_flip = np.exp(np.pi / np.sqrt(6))
assert 0.9 < lattice_sum(30.0) / (30.0**2 / 2) < 1.0


def excess_sampled(xi, width, x_values, samples):
    """Excess damaged volume / L^3 from summed image wakes; L = 1.

    Cubic symmetry lets all directions be folded into one octant.
    Returns means and standard errors for each x.
    """
    shifts = list(itertools.product(range(-1, int(xi + 0.6) + 1), repeat=3))
    first, second = np.zeros(len(x_values)), np.zeros(len(x_values))
    chunk, done = 20000, 0
    while done < samples:
        u = np.abs(rng.normal(size=(3, chunk)))
        u /= np.sqrt((u**2).sum(0))
        r = rng.random((3, chunk))
        total = np.zeros(chunk)
        single = np.zeros((len(x_values), chunk))
        for s in shifts:
            a, b, c = r[0] + s[0], r[1] + s[1], r[2] + s[2]
            t = a * u[0] + b * u[1] + c * u[2]
            wake = np.exp(-(a * a + b * b + c * c - t * t) / width**2)
            wake *= (t > 0) & (t < xi)
            total += wake
            for j, x in enumerate(x_values):
                single[j] += wake > 1 / x
        for j, x in enumerate(x_values):
            change = (total > 1 / x) - single[j]
            first[j] += change.sum()
            second[j] += (change**2).sum()
        done += chunk
    mean = first / done
    return mean, np.sqrt((second / done - mean**2) / done)


xi_t, w_t, x_t = 1.9, 0.12, (2.0, 6.0)
sampled_t, error_t = excess_sampled(xi_t, w_t, x_t, 2000000)
formula_t = np.array([(np.pi * w_t**2)**2 * J_factor(x) * lattice_sum(xi_t)
                      if x < np.e else
                      (np.pi * w_t**2)**2 * (np.pi**2 / 6 - np.log(x)**2)
                      * lattice_sum(xi_t) for x in x_t])
# Finite wake width shifts the result by several per cent; noise is about 3 %.
assert np.all(np.abs(sampled_t / formula_t - 1) < 0.16), sampled_t / formula_t
assert sampled_t[0] > 0 > sampled_t[1]


# ---------- explicit tracks, straight or crooked ----------
def make_tracks(count, length, step, deflection=None):
    steps = int(length / step + 1e-9)
    u = rng.normal(size=(count, 3))
    u /= np.linalg.norm(u, axis=1)[:, None]
    points = np.zeros((count, steps + 1, 3))
    for i in range(steps):
        points[:, i + 1] = points[:, i] + step * u
        if deflection is not None:
            u = u + np.sqrt(step / deflection) * rng.normal(size=u.shape)
            u /= np.linalg.norm(u, axis=1)[:, None]
    return points


def overlap_and_span(points, edge, contact, step):
    """Mean path length inside own image wakes, and span of each track."""
    lengths, spans = [], []
    earlier = np.tri(points.shape[1], k=-1, dtype=bool)
    for start in range(0, len(points), 250):
        block = points[start:start + 250]
        d = block[:, :, None] - block[:, None]
        spans.append(np.sqrt((d**2).sum(-1).max(axis=(1, 2))))
        n = np.rint(d / edge)
        near = ((d - n * edge)**2).sum(-1) < contact**2
        hit = near & (n != 0).any(-1) & earlier
        lengths.append(hit.any(-1).sum(1) * step)
    return np.concatenate(lengths).mean(), np.concatenate(spans)


b_t = 0.12
measured, _ = overlap_and_span(make_tracks(16000, 1.9, 0.05), 1.0, b_t, 0.05)
expected = np.pi * b_t**2 * lattice_sum(1.9, extra=2 * b_t / 3)
# Sampling noise is about 4 %, track discretization about 2 %.
assert abs(measured / expected - 1) < 0.16, measured / expected

# ---------- worked example ----------
R, E_nuc, flight = slow_down(E0, P)
R_in, E_nuc_in, _ = slow_down(E0, IN)


def peak_ratio(energy_per_length, width):
    return energy_per_length / (density * np.pi * width**2 * threshold)


x0, x_in = peak_ratio(E_nuc / R, w0), peak_ratio(E_nuc_in / R_in, w0)
assert 1 < x0 < np.e      # range in which the cooled-wake formula holds
J0, J_in = J_factor(x0), np.pi**2 / 6 - np.log(x_in)**2


def excess_formula(edge):
    return (np.pi * w0**2 * J0 * lattice_sum(R / edge)
            / (edge * R * np.log(x0)))


def excess_direct(edge, samples):
    mean, err = excess_sampled(R / edge, w0 / edge, (x0,), samples)
    lone = np.pi * w0**2 * np.log(x0) * R / edge**3
    return mean[0] / lone, err[0] / lone


direct10, err10 = excess_direct(L0, 300000)
direct15, err15 = excess_direct(15.0, 500000)
step = 0.5
crooked = make_tracks(3000, R, step, transport_length)
straight = make_tracks(3000, R, step)
over_crooked, spans = overlap_and_span(crooked, L0, w0, step)
over_straight, _ = overlap_and_span(straight, L0, w0, step)
safe_edge = R + w0
over_safe, _ = overlap_and_span(crooked, safe_edge, w0, step)
assert over_safe == 0 and over_crooked > 0 and over_straight > 0
span95 = np.percentile(spans, 95)
atoms = density * L0**3
heating = E_nuc / (3 * atoms * KB)
q_hot, q_bulk = (1 + 4 * D * flight / w0**2 for D in (D_hot, D_bulk))
S_start, Se_start = stopping(E0, P)
S_late, _ = stopping(1e3, P)
path_secondary = slow_down(1e3, P)[0]

print(f"InP lattice constant (rough input): {lattice:.3f} nm")
print(f"atomic density: {density:.1f} per nm^3")
print(f"P recoil energy: {E0:.0f} eV; track ended at {E_stop:.0f} eV")
print(f"cell edge L: {L0:.1f} nm; atoms in cell: {atoms:.0f}")
print(f"wake radius w = contact distance b (rough): {w0:.1f} nm")
print(f"damage threshold (rough): {threshold:.2f} eV/atom")
print(f"P stopping at start: nuclear {S_start:.0f}, "
      f"electronic {Se_start:.0f} eV/nm")
print(f"P path length R: {R:.1f} nm; R/L = {R / L0:.2f}")
print(f"P nuclear energy deposit: {E_nuc:.0f} eV; "
      f"mean {E_nuc / R:.0f} eV/nm")
print(f"P peak ratio x: {x0:.2f}; J = {J0:.2f}")
print(f"x at which J changes sign: {x_flip:.3f}")
print(f"lattice sum G(R/L): {lattice_sum(R / L0):.2f}; "
      f"large-R form (R/L)^2/2: {(R / L0)**2 / 2:.2f}")
print(f"G(30)/(30^2/2): {lattice_sum(30.0) / 450:.3f}")
for edge in (10.0, 15.0, 20.0, 25.0, 30.0, 35.0):
    print(f"excess damage by formula, L = {edge:.0f} nm: "
          f"{100 * excess_formula(edge):.2f} %")
print(f"excess damage sampled, L = 10 nm: {100 * direct10:.1f} "
      f"+- {100 * err10:.1f} %")
print(f"excess damage sampled, L = 15 nm: {100 * direct15:.1f} "
      f"+- {100 * err15:.1f} %")
print(f"edge R + b, no contact within b for paths up to R: {safe_edge:.1f} nm")
print(f"In recoil, same energy: path {R_in:.1f} nm, x = {x_in:.1f}, "
      f"J = {J_in:.2f}")
print(f"test, sampled/formula excess: x=2 {sampled_t[0] / formula_t[0]:.3f}, "
      f"x=6 {sampled_t[1] / formula_t[1]:.3f}")
print(f"test, wrapped-track/formula overlap length: "
      f"{measured / expected:.3f}")
print(f"test, largest stopping-fit deviation: {100 * worst_stop:.1f} %")
print("neglected effects:")
print(f"transport length at 5 keV: {transport_length:.1f} nm")
print(f"overlap length, L = 10 nm: straight {over_straight:.2f} nm, "
      f"crooked {over_crooked:.2f} nm")
print(f"crooked-track span, all paths equal to R: median {np.median(spans):.1f} nm, "
      f"95th percentile {span95:.1f} nm")
print(f"95th percentile span + b, all paths equal to R: {span95 + w0:.1f} nm")
print(f"secondaries above 1 keV per track (5 keV rate): {hard_rate * R:.1f}")
print(f"path of a 1 keV P secondary: {path_secondary:.1f} nm")
print(f"x from local stopping: start {peak_ratio(S_start, w0):.2f}, "
      f"at 1 keV {peak_ratio(S_late, w0):.2f}")
print(f"x for w = 1.2 nm: {peak_ratio(E_nuc / R, 1.2):.2f}; "
      f"for w = 1.8 nm: {peak_ratio(E_nuc / R, 1.8):.2f}")
print(f"flight time: {flight:.3f} ps; time to cross L at start: "
      f"{L0 / (speed(E0, P) * 1e-3):.3f} ps")
print(f"D = {D_hot:.0f} nm^2/ps (rough, hot): q = {q_hot:.2f}, "
      f"J_q = {J_factor(x0, q_hot):.2f}")
print(f"D = {D_bulk:.0f} nm^2/ps (rough, crystal; formal, faster than sound): q = {q_bulk:.1f}, "
      f"J_q = {J_factor(x0, q_bulk):.2f}")
print(f"limit of J_q for spread heat: {x0 - np.log(x0)**2:.2f}")
print(f"mean cell energy: {E_nuc / atoms:.3f} eV/atom; "
      f"as heating with 3k per atom: {heating:.0f} K")
print("tests ok")
```

Output:

```
InP lattice constant (rough input): 0.587 nm
atomic density: 39.6 per nm^3
P recoil energy: 10000 eV; track ended at 100 eV
cell edge L: 10.0 nm; atoms in cell: 39553
wake radius w = contact distance b (rough): 1.5 nm
damage threshold (rough): 0.50 eV/atom
P stopping at start: nuclear 359, electronic 94 eV/nm
P path length R: 30.1 nm; R/L = 3.01
P nuclear energy deposit: 8215 eV; mean 273 eV/nm
P peak ratio x: 1.95; J = 1.20
x at which J changes sign: 3.606
lattice sum G(R/L): 2.62; large-R form (R/L)^2/2: 4.53
G(30)/(30^2/2): 0.953
excess damage by formula, L = 10 nm: 11.00 %
excess damage by formula, L = 15 nm: 2.31 %
excess damage by formula, L = 20 nm: 0.60 %
excess damage by formula, L = 25 nm: 0.16 %
excess damage by formula, L = 30 nm: 0.00 %
excess damage by formula, L = 35 nm: 0.00 %
excess damage sampled, L = 10 nm: 10.4 +- 0.2 %
excess damage sampled, L = 15 nm: 2.4 +- 0.1 %
edge R + b, no contact within b for paths up to R: 31.6 nm
In recoil, same energy: path 12.1 nm, x = 5.4, J = -1.19
test, sampled/formula excess: x=2 1.076, x=6 0.958
test, wrapped-track/formula overlap length: 1.044
test, largest stopping-fit deviation: 0.2 %
neglected effects:
transport length at 5 keV: 11.4 nm
overlap length, L = 10 nm: straight 1.82 nm, crooked 1.87 nm
crooked-track span, all paths equal to R: median 21.5 nm, 95th percentile 26.0 nm
95th percentile span + b, all paths equal to R: 27.5 nm
secondaries above 1 keV per track (5 keV rate): 2.9
path of a 1 keV P secondary: 5.7 nm
x from local stopping: start 2.57, at 1 keV 1.41
x for w = 1.2 nm: 3.05; for w = 1.8 nm: 1.36
flight time: 0.278 ps; time to cross L at start: 0.040 ps
D = 1 nm^2/ps (rough, hot): q = 1.49, J_q = 1.27
D = 40 nm^2/ps (rough, crystal; formal, faster than sound): q = 20.7, J_q = 1.49
limit of J_q for spread heat: 1.50
mean cell energy: 0.208 eV/atom; as heating with 3k per atom: 803 K
tests ok
```
